# Repeated release and coherent regrowth of a flat elastic membrane

Take a stress-free crystalline sheet with in-plane lattice constant $a_0$, held flat on a host. Grow on it a film of equal stiffness whose own lattice constant is $a_0+\delta$. While the host holds the sheet, the film must adopt the spacing $a_0$ and carries the whole misfit $\delta$. Now let the pair slide freely on the host. The film pushes outward, the sheet pulls inward, and with equal stiffness they balance halfway, at $a_0+\delta/2$. Clamp the pair again and grow a second identical film: it meets a misfit of only $\delta/2$. After the next release one sheet pulls against two films, $A-a_0=2(a_0+\delta-A)$, so $A=a_0+2\delta/3$, and a third film would meet $\delta/3$. Had both films been grown before a single release, the same balance would have given the same $2\delta/3$. The path changes what each film meets on arrival, but not where the membrane ends.

To see how far this holds, let layer $i$ be a (001) cubic crystal with relaxed lattice constant $a_i$ and relaxed thickness $h_i$. All layers are linear elastic and coherent: lattice planes run through every interface without dislocations. The in-plane lattice constant $A$ is then common to all, and the in-plane strain of layer $i$ is $e_i=(A-a_i)/a_i$, negative in compression. The host fixes $A$ during growth, and each release lets the membrane slide, still flat, until its net in-plane force is zero. The algebra holds in any consistent units, atomic units included.

For equal strains $e$ along both in-plane axes and $e_z$ along the normal, the cubic energy density is

$$W=\tfrac12C_{11}(2e^2+e_z^2)+C_{12}(e^2+2e\,e_z).$$

No normal force acts on the faces, so $\partial W/\partial e_z=C_{11}e_z+2C_{12}e=0$, and $e_z=-2(C_{12}/C_{11})e$. Inserting this gives

$$W=\Big(C_{11}+C_{12}+\frac{2C_{12}^2}{C_{11}}-\frac{4C_{12}^2}{C_{11}}\Big)e^2=Me^2,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}.$$

There is no factor $\tfrac12$ because two equal in-plane stresses do work: $dW=2\sigma\,de$, hence $\sigma=Me$.

Coherence gives every layer the same number of in-plane cells. One cell of layer $i$ has relaxed volume $a_i^2h_i$, so the energy of a column one cell wide is

$$u(A)=\sum_i a_i^2h_iM_i\frac{(A-a_i)^2}{a_i^2}=\sum_iK_i(A-a_i)^2,\qquad K_i=M_ih_i.$$

The cell area cancels the denominator of the strain. Setting $du/dA=2\sum_iK_i(A-a_i)=0$ yields

$$A=\frac{\sum_iK_ia_i}{\sum_iK_i}.$$

The stiffnesses are therefore weights. They do not fix the final lattice constant alone, since the relaxed lattice constants are needed too. The sums contain no record of order, of grouping, or of the value of $A$ at which a layer was grown. An incomplete intermediate release does no harm to the end point either, provided that the last release is complete and coherence has survived.

The sharing of strain can be tested without imposing a common $A$. Consider a two-dimensional strip of square cells with free edges, with springs along the cell edges and diagonals. Each cell contributes half of the spring on each of its edges, so an edge on the outer boundary carries only half a spring. Three hard rows lie on each side of six soft rows. The edge and diagonal spring constants are 1.6 and 0.6 in hard rows, 1.0 and 0.5 in soft rows, and the soft rows have a natural expansion of 1%. For such a cell $C_{11}$ is the sum of the two constants and $C_{12}$ is the diagonal one. With one in-plane direction the modulus is $C_{11}-C_{12}^2/C_{11}$, which is 2.036 for hard and 1.333 for soft rows. The weighted mean is $6(1.333)(1\%)/[6(1.333)+6(2.036)]=0.3957\%$. Solving for all node displacements in a strip 160 cells long gives 0.3957% at its centre, and halving the length changes this by about $6\times10^{-6}$%.

The effect of one cycle follows from the mean. Let $K_n$ be the cumulative stiffness after release $n$, and let the group of layers added in cycle $n$ have total stiffness $k_n$ and stiffness-weighted lattice constant $b_n$. Then $K_nA_n=K_{n-1}A_{n-1}+k_nb_n$ with $K_n=K_{n-1}+k_n$. Subtracting $K_nA_{n-1}$ and dividing by $K_n$,

$$A_n-A_{n-1}=\frac{k_n}{K_n}(b_n-A_{n-1}).$$

If every group has the same $b$, subtracting both sides from $b-A_{n-1}$ gives $b-A_n=(K_{n-1}/K_n)(b-A_{n-1})$. The product of these ratios telescopes:

$$b-A_n=\frac{K_0}{K_n}(b-A_0).$$

When the group is a single material $f$, $b=a_f$, and the misfit met by the next deposit falls in inverse proportion to the cumulative stiffness.

This fall is not guaranteed for every later deposit. For a material $p$ with $a_p\ne A_{n-1}$, the recursion gives

$$a_p-A_n=(a_p-A_{n-1})(1-r),\qquad r=\frac{k_n}{K_n}\,\frac{b_n-A_{n-1}}{a_p-A_{n-1}}.$$

The magnitude falls if and only if $|1-r|<1$, that is, $0<r<2$. The membrane must move towards $a_p$, and any overshoot must be smaller than the original distance. A release that helps one material can thus hurt another.

The energy shows what cycling changes. For a fixed set of layers $u$ is a parabola, $u(A)=u(A_n)+K_n(A-A_n)^2$. Release $n$ starts at $A_{n-1}$ and so gives up $K_n(A_n-A_{n-1})^2$. Take a stress-free template, $A_0=a_0$, and one film material of total stiffness $k$, with $\delta=a_f-A_0$. At the end the template is stretched by $k\delta/(K_0+k)$ and the film is compressed by $K_0\delta/(K_0+k)$, so

$$u_{\rm end}=\frac{K_0k^2+kK_0^2}{(K_0+k)^2}\,\delta^2=\frac{K_0k}{K_0+k}\,\delta^2$$

for any path. If the film is grown in $N$ equal slices with a release after each, one step is $A_n-A_{n-1}=(k/N)K_0\delta/(K_{n-1}K_n)$. Release $n$ gives up $(k/N)^2K_0^2\delta^2/(K_{n-1}^2K_n)$. For large $N$ the sum becomes an integral over $K$ with step $k/N$:

$$\frac kN\int_{K_0}^{K_0+k}\frac{K_0^2\delta^2}{K^3}\,dK=\frac{k\,\delta^2}{2N}\Big[1-\frac{K_0^2}{(K_0+k)^2}\Big].$$

It vanishes as $1/N$. In that limit all the elastic energy brought in by the deposits remains stored, while a single release of the whole film gives up $k\delta^2-u_{\rm end}=k^2\delta^2/(K_0+k)$.

Flatness was assumed, and a film on one face would bend a free membrane. Let the local lattice constant be $p+qz$, with $z$ measured from the mid-plane, and minimize $\int M(p+qz-a)^2dz$. With $S_m=\int Mz^m\,dz$ and $T_m=\int Maz^m\,dz$, the derivatives with respect to $p$ and $q$ give

$$S_0p+S_1q=T_0,\qquad S_1p+S_2q=T_1.$$

The curvature is $q/p$. In a mirror-symmetric stack $M$ and $a$ are even in $z$, so $S_1=T_1=0$. Since $S_2>0$, $q=0$: the stack is flat without being held down, and $p=T_0/S_0$ is the weighted mean. In the spring strip, six hard rows under six soft ones bend with 0.99 times the curvature from the one-dimensional form of these equations.

For a worked example, take a 5 nm silicon template and add, in each of three cycles, 10 nm of SiGe with 20% germanium and a 5 nm silicon cap. The stack is mirror-symmetric at each release. The inputs chosen for the model, only roughly those of the real materials, are lattice constants of 0.543 nm for Si and 0.566 nm for Ge, with a bowing of 0.0027 nm. The chosen elastic constants $(C_{11},C_{12})$ are (166, 64) GPa for Si and (129, 48) GPa for Ge, interpolated linearly. The misfit is

$$\delta=0.2(0.023)-0.0027(0.2)(0.8)=0.00417\ \text{nm},$$

so relaxed SiGe has 0.54717 nm. The moduli are 180.7 GPa for Si and 172.8 GPa for SiGe, and the layer stiffnesses are 903.3 and 1727.8 N/m.

After the first release the cumulative stiffness is $2(903.3)+1727.8\approx3534$ N/m, and

$$A_1=0.54300+\frac{1727.8}{3534}(0.00417)=0.54504\ \text{nm}.$$

The next two releases give 0.54534 and 0.54546 nm. One-shot coherent growth of the same layers gives the same final value. The last digits serve to compare steps and paths within the model; they are not a prediction for a real membrane. Fresh SiGe arrives with strains of −0.76%, −0.39% and −0.33% in the three cycles. Fresh silicon caps arrive with 0, +0.38% and +0.43%: their misfit rises, as the criterion requires, because the membrane moves away from silicon. The caps also set a floor. The mean of one SiGe/Si pair is 0.54574 nm, so even after many cycles fresh SiGe would keep a strain of −0.26%.

The final stored energy is 0.231 eV per in-plane cell on either path. The three releases give up 0.096 eV in all, of which 0.092 eV belongs to the first; release after one-shot growth gives up 0.331 eV.

That comparison assumes that the one-shot stack stays coherent. A dislocation threading the layers above an interface can glide sideways and leave a misfit segment behind. Per unit advance the layers do the work $b\cos\lambda\,|\sum_iK_ie_i|$, where $b$ is the length of the Burgers vector and $b\cos\lambda$ its in-plane component normal to the misfit segment. The cost is the line energy of that segment. In an isotropic solid with shear modulus $G$ and Poisson ratio $\nu$, a screw dislocation has shear stress $Gb/(2\pi r)$. Its energy density $G b^2/(8\pi^2r^2)$, integrated around a ring, gives $(Gb^2/4\pi)\,dr/r$. For an edge dislocation, with $D=Gb/[2\pi(1-\nu)]$,

$$\sigma_{xx}=-\frac Dr\sin\phi\,(2+\cos2\phi),\quad\sigma_{yy}=\frac Dr\sin\phi\cos2\phi,\quad\sigma_{xy}=\frac Dr\cos\phi\cos2\phi.$$

The plane-strain energy density is $[(1-\nu)(\sigma_{xx}+\sigma_{yy})^2+2(\sigma_{xy}^2-\sigma_{xx}\sigma_{yy})]/4G$. Its second part equals $2D^2\cos2\phi/r^2$ inside the bracket and integrates to zero around a ring. The first, with $\sigma_{xx}+\sigma_{yy}=-2D\sin\phi/r$, gives $\pi(1-\nu)D^2/G=Gb^2/[4\pi(1-\nu)]$ times $dr/r$. For an angle $\theta$ between line and Burgers vector, the screw part $b\cos\theta$ and edge part $b\sin\theta$ add to

$$E_{\rm line}=\frac{Gb^2(1-\nu\cos^2\theta)}{4\pi(1-\nu)}\Big(\ln\frac Hb+1\Big),$$

where $H$ is the depth of the interface and the added 1 is a rough allowance for the core. Here $\cos\theta=\cos\lambda=\tfrac12$ and $b=A/\sqrt2$. The line energy uses silicon values throughout: $\nu=C_{12}/(C_{11}+C_{12})=0.278$, and $G=51$ GPa, chosen so that the isotropic solid has silicon's modulus $M$. Real silicon is anisotropic; with $C_{44}$ near 80 GPa its line energy would be about 22% higher, and all the ratios below correspondingly lower.

The largest ratio of work to line energy over the interfaces within the stack is 0.77, 0.48 and 0.42 in the three cycles, but 1.74 in one-shot growth. In cycle 2 the deepest interface governs. The forces above it are $1727.8(-0.00389)$ from each of two SiGe layers and $903.3(0.00375)$ from the cap between them, in total −10.1 N/m. The first deposit alone exerted $1727.8(-0.00762)=-13.2$ N/m. In this estimate the cycled path stays where dislocations gain nothing by gliding, and the one-shot path does not. The margin in the first cycle is thin, however: without the core allowance its ratio would be about 1.0, against 2.1 for one-shot growth. The formula also ignores the lower face of the membrane. If that face were free it would reduce the line energy. An image estimate for a screw dislocation then puts the first-cycle ratio at about 0.97, and treating the edge parts in a slab with two free faces puts it slightly above 1. In the later cycles the governing interface also lies only 5 nm above the lower face, so their ratios rise to about 0.7, and to between 0.9 and 1.0 if the core allowance is dropped as well; the one-shot ratio rises to about 2.8. Such corrections are as large as the margin, so the estimate does not settle whether the first cycle is safe, and the margin of the later cycles is smaller than 0.48 and 0.42 suggest. What it does show is that cycling keeps the ratio well below its one-shot value. A ratio above 1 permits relaxation without setting its rate, so slow dislocation motion may still preserve coherence. Once dislocations form, the layers no longer share one number of cells, and the weighted mean loses its basis.

Real silicon/silicon-germanium nanomembranes are released by etching away a buried oxide and can then be transferred to a new host. A 5 nm template is thin for this purpose. With a template and caps of 20 nm and the same SiGe, the first release would cover only $1728/(8\times903.3+1728)=19\%$ of the misfit instead of 49%, and the second SiGe layer would still meet −0.61%.

For the strains, the largest omission sized here is surface stress. A tensile stress $\tau$ on each face adds $2\tau A^2$ to $u$. The minimum then shifts by the fraction $-2\tau/(K_n+2\tau)$, which for a rough 1 N/m is −0.057% at the first release. This would raise the second SiGe strain from 0.39% to about 0.45% in size, by some 15%. It is assumed here that the host holds the template at silicon's bulk spacing during the first growth. A 5 nm template free to slide beforehand would shrink by 0.22%, so the first SiGe layer would meet about −0.98% and the first-cycle dislocation ratio would rise to about 1. Growth 520 K above room temperature, with a rough Ge–Si expansion difference of $3\times10^{-6}$ K$^{-1}$ and a membrane that follows a silicon host, adds $0.2(3\times10^{-6})(520)=0.031\%$ to each SiGe misfit. Smaller still are the changes in the final $A$ from reading the thicknesses as as-grown ones (−0.001%) and from using logarithmic instead of linear strain (+0.002%). The latter tests only the choice of strain measure; rough literature values of the third-order elastic constants of Si and Ge shift the final $A$ by about +0.004%.

Flatness is more delicate. Without its first cap the membrane would curl to a radius of about 1.5 µm; with a cap one atomic plane (0.136 nm) too thin, to about 130 µm. Both values assume small slopes and equal curvature in the two directions, so for a wide sheet they are only a scale. An error of a single atomic plane can thus already curl a wide free sheet, so close mirror symmetry, or adhesion to the host, is part of the conditions for the flat result. The full set of values is in the numerical output below.

## Computed results

```
Rough inputs: Si and Ge lattice constants (nm): 0.543 0.566
Lattice bowing parameter (nm): 0.0027
Si C11, C12 (GPa): 166.0 64.0
Ge C11, C12 (GPa): 129.0 48.0
Ge fraction: 0.2  release cycles: 3
Si template and cap, SiGe thickness (nm): 5.0 10.0
SiGe relaxed lattice constant (nm): 0.54717
Biaxial modulus Si, SiGe (GPa): 180.7, 172.8
Stiffness Si, SiGe layer (N/m): 903.3, 1727.8
After release 0: K = 903.3 N/m, A = 0.54300 nm
After release 1: K = 3534.3 N/m, A = 0.54504 nm
After release 2: K = 6165.4 N/m, A = 0.54534 nm
After release 3: K = 8796.5 N/m, A = 0.54546 nm
Fresh strain, cycle 1 (%): SiGe -0.762, Si cap 0.000
Fresh strain, cycle 2 (%): SiGe -0.389, Si cap 0.375
Fresh strain, cycle 3 (%): SiGe -0.335, Si cap 0.430
Fresh strain, cycle 4 (%): SiGe -0.313, Si cap 0.452
One-shot coherent final A (nm): 0.54546
Final A in angstrom: 5.4546
Final A if all moduli were equal (nm): 0.545501
Final A with true moduli (nm): 0.545456
Many-cycle limit of A (nm): 0.54574
Many-cycle limit of SiGe strain (%): -0.262
Final stored energy (eV per cell): 0.2308
Energy given up per release (eV per cell): 0.0916 0.0034 0.0008
Sum over releases (eV per cell): 0.0958
Given up after one-shot growth (eV per cell): 0.3312
Glide force / line tension, cycles 1-3: 0.77 0.48 0.42
Glide force / line tension, one-shot: 1.74
Critical single SiGe film, cycles 1-3 (nm): 14.0 32.6 39.2
Curl radius without first cap (um): 1.46
One atomic plane (nm): 0.136
Curl radius, cap one plane thin (um): 128.0
Rough surface stress per face (N/m): 1.0
Surface-stress strain, release 1 (%): -0.0566
Rough Ge-Si expansion difference (1/K): 3.0e-06
Growth temperature above room (K): 520
Thermal change of SiGe misfit size (%): 0.0312
As-grown thickness effect on final A (%): -0.00099
Logarithmic-strain effect on final A (%): 0.00212
Spring strip: strain found, formula (%): 0.395683, 0.395683
Spring strip: shift on doubling length (%): 6.1e-06
Lopsided strip: curvature found/formula: 0.9906
200 slices: energy given up/limit law: 1.0032
```
